# Apparent Weibull slope of pooled wafers with scattered oxide lifetimes: test program

```python
"""
Result under test: pooling wafers with common Weibull slope beta and
characteristic lifetimes eta whose natural logarithm has standard deviation
sigma gives, by matching the variance of ln(t), the apparent slope
    b = beta / sqrt(1 + 6 beta^2 sigma^2 / pi^2).
Symbols: t lifetime, eta0 median characteristic lifetime, y = ln(t/eta0),
x = ln(eta/eta0) of a wafer, F failed fraction, S = 1 - F.
Device values are rough typical ones for a thin SiO2 gate oxide under stress.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, trapezoid
from scipy.optimize import brentq, minimize
from scipy.special import digamma

beta, sigma, eta0 = 2.0, 0.5, 100.0
euler = np.euler_gamma


def slope_from_variance(variance):
    return np.pi / np.sqrt(6 * variance)


def pooled(y, x, weight):
    """Density in y, failed fraction and survival, summed over wafers."""
    u = np.exp(beta * (np.atleast_1d(y)[:, None] - x))
    alive = np.exp(-u)
    return (beta * u * alive) @ weight, (-np.expm1(-u)) @ weight, alive @ weight


def mean_and_variance(y, density):
    norm = trapezoid(density, y)
    mean = trapezoid(y * density, y) / norm
    return mean, trapezoid((y - mean)**2 * density, y) / norm


def show(label, value, unit="", fmt=".4f"):
    print(f"{label}: {value:{fmt}} {unit}".rstrip())


# Logarithm of a unit exponential variable, by direct quadrature
def log_exp_density(z):
    return np.exp(z - np.exp(z))


mean_log = quad(lambda z: z * log_exp_density(z), -45, 5, limit=200)[0]
var_log = quad(lambda z: (z - mean_log)**2 * log_exp_density(z),
               -45, 5, limit=200)[0]
assert abs(mean_log + euler) < 1e-7
assert abs(var_log - np.pi**2 / 6) < 1e-7

# Derived formula against moments of the numerically pooled distribution
var_within = np.pi**2 / (6 * beta**2)
var_total = var_within + sigma**2
b = beta / np.sqrt(1 + 6 * beta**2 * sigma**2 / np.pi**2)
x = np.linspace(-8 * sigma, 8 * sigma, 321)
weight = np.exp(-x**2 / (2 * sigma**2))
weight /= weight.sum()
y = np.linspace(-25, 9, 6801)
density, failed, alive = pooled(y, x, weight)
mean_num, var_num = mean_and_variance(y, density)
assert abs(trapezoid(density, y) - 1) < 1e-8
assert abs(mean_num + euler / beta) < 1e-7
assert abs(var_num - var_total) < 1e-7


def weibull_log_moments(slope):
    u = np.exp(slope * y)
    return mean_and_variance(y, slope * u * np.exp(-u))


b_num = brentq(lambda s: weibull_log_moments(s)[1] - var_num, 1.0, 3.0)
assert abs(b_num - b) < 1e-6 and round(b, 2) == 1.58
log_scale = euler * (1 / b - 1 / beta)
assert abs(mean_num - weibull_log_moments(b_num)[0] - log_scale) < 1e-6
# Only the variance of x matters: two kinds of wafer instead of a normal law
two_density = pooled(y, np.array([-sigma, sigma]), np.array([0.5, 0.5]))[0]
assert abs(mean_and_variance(y, two_density)[1] - var_total) < 1e-7

# Maximum-likelihood slope: stationarity equation against direct maximization
b_ml = brentq(lambda s: s * sigma**2 + (digamma(1 + s / beta) + euler) / beta
              - 1 / s, 0.5, 2.0)


def minus_log_likelihood(p):
    s, c = np.exp(p[0]), p[1]
    z = s * (y - c)
    return -trapezoid(density * (np.log(s) + z - np.exp(z)), y)


fit = minimize(minus_log_likelihood, [0.4, 0.0], method="Nelder-Mead",
               options={"xatol": 1e-8, "fatol": 1e-13, "maxiter": 1000})
assert fit.success and abs(np.exp(fit.x[0]) - b_ml) < 1e-4


# Local slope of the Weibull plot
def local_slope(value):
    f, fail, live = pooled(value, x, weight)
    cumulative = np.where(fail < 0.5, -np.log1p(-np.minimum(fail, 0.5)),
                          -np.log(live))
    return f / (live * cumulative), cumulative


y_plot = np.linspace(-6, 2, 1601)
slope_formula, cumulative = local_slope(y_plot)
slope_difference = np.gradient(np.log(cumulative), y_plot)[1:-1]
assert np.max(np.abs(slope_difference - slope_formula[1:-1])) < 1e-4
assert np.max(slope_difference) < beta
assert abs(slope_difference[0] - beta) < 1e-3


def pooled_quantile(p):
    return brentq(lambda v: np.log(pooled(v, x, weight)[1][0] / p), -15, 4)


def matched_quantile(p):
    return log_scale + np.log(-np.log1p(-p)) / b


tail_y = (np.log(1e-4) - beta**2 * sigma**2 / 2) / beta
assert abs(pooled_quantile(1e-4) - tail_y) < 1e-3
assert matched_quantile(1e-4) < pooled_quantile(1e-4)
y_equal = brentq(lambda v: local_slope(v)[0][0] - b, -8, 2)
fraction_equal = pooled(y_equal, x, weight)[1][0]

# M equal areas on one wafer: any failure ends the life of the whole
area_ratio = 1e4
u_grid = np.exp(beta * (y[:, None] - x))
failed_large = (-np.expm1(-area_ratio * u_grid)) @ weight
mean_large = y[-1] - trapezoid(failed_large, y)
second_large = y[-1]**2 - trapezoid(2 * y * failed_large, y)
assert abs(mean_large - mean_num + np.log(area_ratio) / beta) < 1e-5
assert abs(second_large - mean_large**2 - var_total) < 1e-4

# Finite lots by simulation
rng = np.random.default_rng(2718)
lots = 3000


def simulate(wafers, devices):
    count = wafers * devices
    log_life = (sigma * rng.standard_normal((lots, wafers, 1))
                + np.log(rng.exponential(size=(lots, wafers, devices))) / beta)
    total = log_life.reshape(lots, count).var(axis=1, ddof=1)
    inside = log_life.var(axis=2, ddof=1).mean(axis=1)
    expected = var_within + sigma**2 * devices * (wafers - 1) / (count - 1)
    assert abs(total.mean() - expected) < 5 * total.std() / np.sqrt(lots)
    assert abs(inside.mean() - var_within) < 5 * inside.std() / np.sqrt(lots)
    slopes = slope_from_variance(total)
    return expected, slopes.mean(), slopes.std(), slope_from_variance(inside.mean())


few = simulate(20, 50)
many = simulate(200, 5)
assert many[2] < few[2]

# Oxide example: ln(eta) = constant - gamma * field
thickness, voltage, voltage_use = 3.0, 3.6, 1.5      # nm, V, V
gamma, temperature = 3.0, 398.0                      # cm/MV, K
field = 10 * voltage / thickness                     # MV/cm
field_use = 10 * voltage_use / thickness
relative_spread = sigma / (gamma * field)
sigma_use = gamma * field_use * relative_spread
b_use = slope_from_variance(var_within + sigma_use**2)

# Slope proportional to thickness, with the full inverse-thickness field
node, hermite_weight = np.polynomial.hermite.hermgauss(40)
hermite_weight = hermite_weight / hermite_weight.sum()
change = relative_spread * np.sqrt(2) * node
log_eta = gamma * field * (1 - 1 / (1 + change))
var_eta = hermite_weight @ log_eta**2 - (hermite_weight @ log_eta)**2
assert abs(var_eta / sigma**2 - 1) < 0.01
wafer_slope = beta * (1 + change)
wafer_mean = log_eta - euler / wafer_slope
var_thick = (hermite_weight @ (np.pi**2 / (6 * wafer_slope**2))
             + hermite_weight @ wafer_mean**2 - (hermite_weight @ wafer_mean)**2)
b_thick = slope_from_variance(var_thick)

# Early failures from defects, same slope but shorter life
defect_fraction, defect_factor = 0.01, 100.0
x_defect = np.concatenate([x, x - np.log(defect_factor)])
w_defect = np.concatenate([(1 - defect_fraction) * weight, defect_fraction * weight])
var_defect = mean_and_variance(y, pooled(y, x_defect, w_defect)[0])[1]
extra = defect_fraction * (1 - defect_fraction) * np.log(defect_factor)**2
assert abs(var_defect - var_total - extra) < 1e-6
b_defect = slope_from_variance(var_defect)

# Survivors ignored when the test is stopped
stop_time = 300.0
y_stop = np.linspace(-25, np.log(stop_time / eta0), 8001)
density_stop, _, alive_stop = pooled(y_stop, x, weight)
b_stop = slope_from_variance(mean_and_variance(y_stop, density_stop)[1])

# Wafer-to-wafer temperature error
activation, temperature_error = 0.7, 1.0             # eV, K
k_ev = const.k / const.e
sigma_temperature = activation * temperature_error / (k_ev * temperature**2)
b_temperature = slope_from_variance(var_total + sigma_temperature**2)

# Zero-temperature Fowler-Nordheim current and series voltage drop
barrier, mass_ratio = 3.1, 0.42                      # eV, electron masses
area, resistance = 1e-5, 50.0                        # cm2, ohm
barrier_j = barrier * const.e
fn_a = const.e**3 / (8 * np.pi * const.h * barrier_j * mass_ratio)
fn_b = (8 * np.pi * np.sqrt(2 * mass_ratio * const.m_e * barrier_j**3)
        / (3 * const.e * const.h))


def current_density(field_mv):
    field_si = field_mv * 1e8
    return fn_a * field_si**2 * np.exp(-fn_b / field_si) / 1e4


def loaded_field(d_nm, ohms):
    return brentq(lambda e: e * d_nm / 10 + ohms * area * current_density(e)
                  - voltage, 1.0, 20.0, xtol=1e-12)


def half_range(ohms):
    return gamma * (loaded_field(thickness * (1 - relative_spread), ohms)
                    - loaded_field(thickness * (1 + relative_spread), ohms)) / 2


sigma_series = sigma * half_range(resistance) / half_range(0.0)
b_series = slope_from_variance(var_within + sigma_series**2)
density_current = current_density(field)
sigma_base_ten = sigma * np.log(10)

show("Weibull slope on each wafer", beta, fmt=".1f")
show("Log-standard deviation between wafers (natural log)", sigma, fmt=".2f")
show("Median characteristic lifetime", eta0, "s", ".0f")
show("Within-wafer variance of ln t", var_within, fmt=".6f")
show("Between-wafer variance of ln t", sigma**2, fmt=".6f")
show("Total variance of ln t, formula", var_total, fmt=".6f")
show("Total variance of ln t, quadrature", var_num, fmt=".6f")
show("Apparent slope, formula", b, fmt=".5f")
show("Apparent slope, numerical matching", b_num, fmt=".5f")
show("Matched characteristic lifetime", eta0 * np.exp(log_scale), "s", ".2f")
show("Large-sample maximum-likelihood slope", b_ml)
show("Slope if 0.5 were a base-ten deviation", slope_from_variance(
    var_within + sigma_base_ten**2))
for p in (1e-4, 0.01, 0.5, 0.9):
    show(f"Local slope at F = {100*p:g} %", local_slope(pooled_quantile(p))[0][0])
show("F where local slope equals apparent slope", 100 * fraction_equal, "%", ".2f")
for p in (0.01, 1e-4):
    true_life = eta0 * np.exp(pooled_quantile(p))
    matched_life = eta0 * np.exp(matched_quantile(p))
    show(f"Pooled lifetime at F = {100*p:g} %", true_life, "s")
    show(f"Matched-Weibull lifetime at F = {100*p:g} %", matched_life, "s")
    show("  ratio pooled/matched", true_life / matched_life, fmt=".3f")
show("Area ratio", area_ratio, fmt=".0f")
show("Lifetime reduction factor, true slope", area_ratio**(1 / beta), fmt=".1f")
show("Lifetime reduction factor, apparent slope", area_ratio**(1 / b), fmt=".1f")
show("Expected sample variance, 20 wafers x 50", few[0])
show("Mean simulated slope, 20 wafers x 50", few[1], fmt=".3f")
show("Scatter (std) of slope, 20 wafers x 50", few[2], fmt=".3f")
show("Scatter (std) of slope, 200 wafers x 5", many[2], fmt=".3f")
show("Slope from variance inside wafers, 20 x 50", few[3], fmt=".3f")
show("Oxide thickness", thickness, "nm", ".1f")
show("Oxide voltage under stress", voltage, "V", ".1f")
show("Oxide field under stress", field, "MV/cm", ".1f")
show("Field acceleration, natural log", gamma, "cm/MV", ".1f")
show("Thickness spread between wafers", relative_spread * thickness, "nm")
show("Relative thickness spread", 100 * relative_spread, "%", ".2f")
show("Field at use voltage 1.5 V", field_use, "MV/cm", ".1f")
show("Log-standard deviation at use field", sigma_use)
show("Apparent slope at use field", b_use)
show("Slope with 1 % defects, life 100 times shorter", b_defect)
show("Survivors at 300 s", 100 * alive_stop[-1], "%", ".2f")
show("Slope if these survivors are dropped", b_stop)
show("Slope with beta proportional to thickness", b_thick)
show("Stress temperature", temperature, "K", ".0f")
show("Log-deviation from 1 K error, 0.7 eV activation", sigma_temperature)
show("Slope with this temperature error", b_temperature)
show("Tunnelling current density", density_current, "A/cm2", ".3f")
show("Charge passed in 100 s", density_current * eta0, "C/cm2", ".1f")
show("Series drop, 1e-5 cm2 and 50 ohm",
     1e3 * density_current * area * resistance, "mV", ".3f")
show("Slope shift from series drop", b_series - b, fmt=".6f")
print("ALL CHECKS PASSED")
```

Running it gives:

```
Weibull slope on each wafer: 2.0
Log-standard deviation between wafers (natural log): 0.50
Median characteristic lifetime: 100 s
Within-wafer variance of ln t: 0.411234
Between-wafer variance of ln t: 0.250000
Total variance of ln t, formula: 0.661234
Total variance of ln t, quadrature: 0.661234
Apparent slope, formula: 1.57724
Apparent slope, numerical matching: 1.57724
Matched characteristic lifetime: 108.04 s
Large-sample maximum-likelihood slope: 1.3705
Slope if 0.5 were a base-ten deviation: 0.9732
Local slope at F = 0.01 %: 1.9998
Local slope at F = 1 %: 1.9833
Local slope at F = 50 %: 1.5006
Local slope at F = 90 %: 1.1402
F where local slope equals apparent slope: 40.28 %
Pooled lifetime at F = 1 %: 7.8409 s
Matched-Weibull lifetime at F = 1 %: 5.8471 s
  ratio pooled/matched: 1.341
Pooled lifetime at F = 0.01 %: 0.7789 s
Matched-Weibull lifetime at F = 0.01 %: 0.3144 s
  ratio pooled/matched: 2.477
Area ratio: 10000
Lifetime reduction factor, true slope: 100.0
Lifetime reduction factor, apparent slope: 343.6
Expected sample variance, 20 wafers x 50: 0.6490
Mean simulated slope, 20 wafers x 50: 1.601
Scatter (std) of slope, 20 wafers x 50: 0.101
Scatter (std) of slope, 200 wafers x 5: 0.050
Slope from variance inside wafers, 20 x 50: 1.999
Oxide thickness: 3.0 nm
Oxide voltage under stress: 3.6 V
Oxide field under stress: 12.0 MV/cm
Field acceleration, natural log: 3.0 cm/MV
Thickness spread between wafers: 0.0417 nm
Relative thickness spread: 1.39 %
Field at use voltage 1.5 V: 5.0 MV/cm
Log-standard deviation at use field: 0.2083
Apparent slope at use field: 1.9021
Slope with 1 % defects, life 100 times shorter: 1.3741
Survivors at 300 s: 2.79 %
Slope if these survivors are dropped: 1.6548
Slope with beta proportional to thickness: 1.5717
Stress temperature: 398 K
Log-deviation from 1 K error, 0.7 eV activation: 0.0513
Slope with this temperature error: 1.5741
Tunnelling current density: 0.307 A/cm2
Charge passed in 100 s: 30.7 C/cm2
Series drop, 1e-5 cm2 and 50 ohm: 0.153 mV
Slope shift from series drop: 0.000597
ALL CHECKS PASSED
```
